# Growth rate of an anodic alumina film from its current density: verification in Python

```python
# Result under test: a compact anodic alumina film at full current efficiency
# thickens at the rate  dh/dt = j M / (6 F rho).
#   j    current density (A/cm2)      M    molar mass of Al2O3 (g/mol)
#   F    Faraday constant (C/mol)     rho  film density (g/cm3)
#   t_al fraction of the ionic current carried outward by Al3+
# The formula (molar, cm-g units) is compared with a ledger of single atoms
# (elementary charge, atomic masses, SI units).
import math
import sympy as sp
from scipy import constants as const

F = const.e * const.N_A
NM_PER_CM = 1e7

# Inputs
j = 1.0e-3
rho = 3.1
mass_al, mass_o = 26.9815, 15.999      # relative atomic masses
rho_al = 2.70                          # g/cm3, aluminium metal
lattice_al = 0.405e-9                  # m, fcc cube edge of aluminium
duration = 60.0                        # s

# Electron count from conservation of Al, O, H and charge.
# Columns: Al, H2O, Al2O3, H+, electron
composition = sp.Matrix([[1, 0, 2, 0, 0],
                         [0, 1, 3, 0, 0],
                         [0, 2, 0, 1, 0],
                         [0, 0, 0, 1, -1]])
kernel = composition.nullspace()
assert len(kernel) == 1
reaction = kernel[0] / kernel[0][2]
electrons = int(reaction[4])
assert electrons == 6


def growth_rate(current, density):
    """Thickness rate in nm/s from the molar formula."""
    molar_mass = 2 * mass_al + 3 * mass_o
    return current * molar_mass / (6 * F * density) * NM_PER_CM


def atom_ledger(t_al, outward_al_lost):
    """Follow ions through 1 m2 of film; return thickness (m) and Al used."""
    charges = j * 1e4 * duration / const.e
    al_crossing = t_al * charges / 3
    o_crossing = (1 - t_al) * charges / 2
    al_from_metal = al_crossing + o_crossing * 2 / 3
    # electrons released in the metal must equal the charge through the film
    assert math.isclose(3 * al_from_metal, charges, rel_tol=1e-12)
    al_in_film = o_crossing * 2 / 3
    o_in_film = o_crossing
    if not outward_al_lost:
        al_in_film += al_crossing
        o_in_film += al_crossing * 3 / 2
    mass = (al_in_film * mass_al + o_in_film * mass_o) * const.atomic_mass
    return mass / (rho * 1e3), al_from_metal


rate = growth_rate(j, rho)
thickness = rate * duration

# The rate must not depend on which ion carries the current.
for t_al in (0.0, 0.4, 1.0):
    h_ledger, al_used = atom_ledger(t_al, False)
    assert math.isclose(h_ledger * 1e9, thickness, rel_tol=1e-7)

# Losing the outward Al3+ must reduce the efficiency to 1 - t_al.
t_al_porous = 0.4
for t_al in (0.2, t_al_porous, 0.7):
    h_lossy, _ = atom_ledger(t_al, True)
    assert math.isclose(h_lossy * 1e9 / thickness, 1 - t_al, rel_tol=1e-7)

# Metal recession: molar formula against counting atoms in the fcc lattice.
recession = j * mass_al / (3 * F * rho_al) * NM_PER_CM
recession_lattice = al_used * lattice_al**3 / 4 / duration * 1e9
# 0.5 % allows for the rounding of the metal density and the cube edge
assert math.isclose(recession, recession_lattice, rel_tol=5e-3)

# Worked example
M = 2 * mass_al + 3 * mass_o
charge = j * duration
amount = charge / (electrons * F)
print(f"electrons per Al2O3 from balancing: {electrons}")
print(f"H2O used and H+ made per Al2O3: {-reaction[1]} and {reaction[3]}")
print(f"current density: {j*1e3:.1f} mA/cm2")
print(f"film density: {rho:.1f} g/cm3")
print(f"molar mass of Al2O3: {M:.2f} g/mol")
print(f"Faraday constant: {F:.1f} C/mol")
print(f"growth time: {duration:.0f} s")
print(f"charge passed: {charge:.3f} C/cm2")
print(f"oxide formed: {amount:.4e} mol/cm2")
print(f"oxide mass: {amount*M*1e6:.2f} ug/cm2")
print(f"film thickness grown: {thickness:.2f} nm")
print(f"GROWTH RATE: {rate:.4f} nm/s")
print(f"growth rate converted: {rate*60:.1f} nm/min")
print(f"charge per nm of film: {j*1e3/rate:.3f} mC/cm2")
print(f"aluminium density: {rho_al:.2f} g/cm3")
print(f"metal recession, molar formula: {recession:.4f} nm/s")
print(f"metal recession, lattice count: {recession_lattice:.4f} nm/s")
print(f"rise of outer surface: {rate-recession:.4f} nm/s")

# Neglected effects, sized with rough typical values
field = 8.0e6                          # V/cm
spark_voltage = 400.0                  # V
ramp = field * rate / NM_PER_CM
print(f"rough growth field: {field/1e6:.1f} MV/cm")
print(f"film thickness per volt: {NM_PER_CM/field:.2f} nm/V")
print(f"voltage ramp: {ramp:.3f} V/s")
print(f"rough sparking voltage: {spark_voltage:.0f} V")
print(f"time to sparking: {spark_voltage/ramp:.0f} s")
print(f"thickness at sparking: {spark_voltage/field*NM_PER_CM:.0f} nm")

permittivity = 9.0
stored = permittivity * const.epsilon_0 / 100 * field
print(f"rough relative permittivity: {permittivity:.0f}")
print(f"charge stored by the field: {stored*1e6:.2f} uC/cm2")
print(f"time to supply stored charge: {stored/j*1e3:.2f} ms")
print(f"thickness lost to stored charge: {stored/j*rate:.4f} nm")

print(f"rate at density 3.0 g/cm3: {growth_rate(j, 3.0):.3f} nm/s")
print(f"rate at density 3.2 g/cm3: {growth_rate(j, 3.2):.3f} nm/s")
print(f"rate with 1 % leakage: {growth_rate(0.99*j, rho):.3f} nm/s")
print(f"rate with 10 % extra true area: {growth_rate(j/1.1, rho):.3f} nm/s")

heat_voltage = 100.0                   # V
film_conductivity = 1.0                # W/(m K), rough
liquid_transfer = 1000.0               # W/(m2 K), rough, stirred bath
heat = j * heat_voltage
heat_film = heat_voltage / field / 100  # film thickness in m
print(f"heating at {heat_voltage:.0f} V: {heat:.2f} W/cm2")
print(f"rough film heat conductivity: {film_conductivity:.1f} W/(m K)")
print(f"rise across film, at most: {heat*1e4*heat_film/film_conductivity:.1e} K")
print(f"rough liquid heat transfer: {liquid_transfer:.0f} W/(m2 K)")
print(f"rise across liquid layer: {heat*1e4/liquid_transfer:.1f} K")

porosity = 0.1
porous_rate = rate * (1 - t_al_porous) / (1 - porosity)
print(f"porous film, rough Al3+ current share: {t_al_porous:.1f}")
print(f"porous film, efficiency if Al3+ is lost: {1-t_al_porous:.1f}")
print(f"porous film, rough pore fraction: {porosity:.1f}")
print(f"porous film, height rate: {porous_rate:.3f} nm/s")

print("finished without a failed check")
```

Output:

```
electrons per Al2O3 from balancing: 6
H2O used and H+ made per Al2O3: 3 and 6
current density: 1.0 mA/cm2
film density: 3.1 g/cm3
molar mass of Al2O3: 101.96 g/mol
Faraday constant: 96485.3 C/mol
growth time: 60 s
charge passed: 0.060 C/cm2
oxide formed: 1.0364e-07 mol/cm2
oxide mass: 10.57 ug/cm2
film thickness grown: 34.09 nm
GROWTH RATE: 0.5681 nm/s
growth rate converted: 34.1 nm/min
charge per nm of film: 1.760 mC/cm2
aluminium density: 2.70 g/cm3
metal recession, molar formula: 0.3452 nm/s
metal recession, lattice count: 0.3455 nm/s
rise of outer surface: 0.2229 nm/s
rough growth field: 8.0 MV/cm
film thickness per volt: 1.25 nm/V
voltage ramp: 0.455 V/s
rough sparking voltage: 400 V
time to sparking: 880 s
thickness at sparking: 500 nm
rough relative permittivity: 9
charge stored by the field: 6.38 uC/cm2
time to supply stored charge: 6.38 ms
thickness lost to stored charge: 0.0036 nm
rate at density 3.0 g/cm3: 0.587 nm/s
rate at density 3.2 g/cm3: 0.550 nm/s
rate with 1 % leakage: 0.562 nm/s
rate with 10 % extra true area: 0.516 nm/s
heating at 100 V: 0.10 W/cm2
rough film heat conductivity: 1.0 W/(m K)
rise across film, at most: 1.3e-04 K
rough liquid heat transfer: 1000 W/(m2 K)
rise across liquid layer: 1.0 K
porous film, rough Al3+ current share: 0.4
porous film, efficiency if Al3+ is lost: 0.6
porous film, rough pore fraction: 0.1
porous film, height rate: 0.379 nm/s
finished without a failed check
```
